# Threshold-voltage spread from random implanted dopants

## Problem

An n-channel test transistor has a p-type silicon carbide body doped by aluminium implantation. It is treated as a model transistor with these data.

| Quantity | Symbol | Value |
|---|---|---|
| Mean acceptor density, uniform in depth | $N$ | 2 × 10¹⁷ cm⁻³ |
| Gate length | $L$ | 0.5 µm |
| Gate width | $b$ | 1 µm |
| Gate-oxide thickness | $t_{\rm ox}$ | 40 nm |
| Relative standard deviation of the dose across the wafer | $r$ | 0.5 % |
| Relative permittivity of the body (assumed) | $\kappa_s$ | 10 |
| Relative permittivity of the oxide (assumed) | $\kappa_{\rm ox}$ | 4 |
| Surface potential at threshold (assumed) | $\psi_s$ | 3 V |

Find:

1. the depletion depth $W$ and the mean number of acceptors in the depletion layer;
2. the standard deviation $\sigma_R$ of the threshold voltage due to the random number and positions of the acceptors;
3. the share of the variance $\sigma_R^2$ that comes from the upper half of the depletion layer;
4. the standard deviation $\sigma_D$ due to the dose variation, the combined spread, and the gate area at which $\sigma_R=\sigma_D$.

**Conventions and premises.** The depth $x$ runs from the oxide interface into the body, $e>0$ is the elementary charge, $A=Lb$ is the gate area, and $C_{\rm ox}=\kappa_{\rm ox}\varepsilon_0/t_{\rm ox}$ is the gate capacitance per area.

- The acceptors form a Poisson process: counts in disjoint volumes are independent, and each count has a variance equal to its mean.
- Each acceptor in the depletion layer carries the charge $-e$, which enters through its average over the gate area.
- The depletion layer has a sharp edge and contains no mobile charge. The inversion charge at threshold is set to zero.
- The flat-band voltage $V_{\rm FB}$ and $\psi_s$ are the same for all transistors.
- The threshold shift is taken to first order in the deviation of the acceptor density from $N$.
- The dose deviation has zero mean, is constant under any one gate, and scales the mean density without changing its depth profile.

## Solution

### Results

The random-dopant spread is

$$\boxed{\sigma_R=\frac{e}{AC_{\rm ox}}\sqrt{\frac{NAW}{3}}},\qquad W=\sqrt{\frac{2\kappa_s\varepsilon_0\psi_s}{eN}} .$$

For the model transistor:

| Quantity | Result |
|---|---|
| Depletion depth $W$ | 129 nm |
| Mean number of acceptors $NAW$ | 1.29 × 10⁴ |
| Random-dopant spread $\sigma_R$ | 23.7 mV |
| Share of $\sigma_R^2$ from the upper half of the layer | 7/8 |
| Dose spread $\sigma_D$ | 11.6 mV |
| Combined spread | 26.4 mV |
| Gate area for $\sigma_R=\sigma_D$ | 2.07 µm² |

### Proof, step 1: the weight of one acceptor

Let $N(x)$ be the acceptor density averaged over the gate area, and let $w$ be the depletion edge in a particular transistor. Poisson's equation for the potential $\psi$ is

$$\psi''(x)=\frac{eN(x)}{\kappa_s\varepsilon_0},\qquad \psi(w)=\psi'(w)=0 .$$

Multiplication by $x$ and integration by parts from 0 to $w$ give

$$\psi_s=\psi(0)=\frac{e}{\kappa_s\varepsilon_0}\int_0^w xN(x)\,dx .$$

For $N(x)=N$ and $w=W$ this becomes $\psi_s=eNW^2/(2\kappa_s\varepsilon_0)$, which is the stated expression for $W$.

By Gauss's law, the oxide voltage is the magnitude of the depletion charge per area divided by $C_{\rm ox}$. The threshold voltage is therefore

$$V_T=V_{\rm FB}+\psi_s+\frac{e}{C_{\rm ox}}\int_0^w N(x)\,dx .$$

Now write $N(x)=N+n(x)$ and $w=W+\delta W$. Since $\psi_s$ is fixed, the first-order change of its integral vanishes:

$$\int_0^W x\,n(x)\,dx+NW\,\delta W=0 .$$

The first-order change of $V_T$ is

$$\delta V_T=\frac{e}{C_{\rm ox}}\left[\int_0^W n(x)\,dx+N\,\delta W\right]
=\frac{e}{C_{\rm ox}}\int_0^W\left(1-\frac{x}{W}\right)n(x)\,dx .$$

An added acceptor at depth $x$ contributes $1/A$ to the integrated density. It raises the threshold by $e(1-x/W)/(AC_{\rm ox})$. The weight is 1 at the interface and 0 at the depletion edge, because an added charge at depth $x$ also pulls the edge inwards.

### Proof, step 2: the variance

A slice between $x$ and $x+dx$ under the gate holds a Poisson number of acceptors with mean and variance $NA\,dx$. Different slices are independent, so their variances add:

$$\sigma_R^2=\left(\frac{e}{AC_{\rm ox}}\right)^2 NA\int_0^W\left(1-\frac{x}{W}\right)^2dx
=\left(\frac{e}{AC_{\rm ox}}\right)^2\frac{NAW}{3} .$$

The square root is the boxed formula.

With $u=x/W$, the share from the upper half of the layer is

$$\frac{\int_0^{1/2}(1-u)^2du}{\int_0^1(1-u)^2du}=1-\left(\frac12\right)^3=\frac78 .$$

### Proof, step 3: the dose variation

A relative dose deviation $\delta$ gives $n(x)=N\delta$. The weight from step 1 then yields

$$\delta V_T=\frac{eN\delta}{C_{\rm ox}}\int_0^W\left(1-\frac{x}{W}\right)dx=\frac{eNW}{2C_{\rm ox}}\,\delta,
\qquad \sigma_D=\frac{eNW}{2C_{\rm ox}}\,r .$$

At a given $\delta$, the counting deviation has zero mean and variance $(1+\delta)\sigma_R^2$. Its covariance with the dose shift is therefore zero. Since $\delta$ has zero mean, the average counting variance is $\sigma_R^2$, and the combined spread is

$$\sigma=\sqrt{\sigma_R^2+\sigma_D^2} .$$

Setting $\sigma_R=\sigma_D$ and solving for the area gives

$$A_{\rm eq}=\frac{4}{3r^2NW} .$$

Because $\sigma_R\propto A^{-1/2}$ while $\sigma_D$ does not depend on $A$, random dopants give the larger spread for $A<A_{\rm eq}$, and the dose variation gives the larger spread for $A>A_{\rm eq}$.

### Numerical evaluation

**Depletion layer.** The data give $W$ = 129 nm and $A$ = 0.500 µm². The mean number of acceptors per gate area is $NW$ = 2.58 × 10⁴ µm⁻². Multiplication by $A$ gives a mean number of 1.29 × 10⁴ acceptors.

**Random dopants.** The voltage produced by one elementary charge averaged over the gate area is

$$\frac{e}{AC_{\rm ox}}=\frac{e\,t_{\rm ox}}{\kappa_{\rm ox}\varepsilon_0A},$$

which equals 0.362 mV. The root $\sqrt{NAW/3}$ equals 65.5. Their product gives $\sigma_R$ = 23.7 mV.

**Dose variation.** The full depletion charge contributes $eNW/C_{\rm ox}$ = 4.66 V to the threshold voltage. Half of this, multiplied by $r$ = 0.5 %, gives $\sigma_D$ = 11.6 mV.

**Combination.** The root of the summed squares is $\sigma$ = 26.4 mV. The two contributions are equal at $A_{\rm eq}$ = 2.07 µm². The gate of the model transistor is smaller than this, so its threshold spread comes mainly from the random dopants.